# Zeeman-tuned parity crossing in BaF and its Stark-interference asymmetry: a program that tests the result

```python
"""Opposite-parity level crossing in BaF and its Stark-interference asymmetry.

Result under test, for levels a (N=0, spin up) and b (N=1, spin down), M=1:
  crossing: g muB B0/h = X - [(gam-c/10)^2/2 + (b/2+c/5)^2]/(2B),
            X = 2B - gam/2 - b/2 - 2c/15
  Stark element d = D (gam-3c/20)/(2 sqrt(6) B); parity-violating W = -K/sqrt(6)
  asymmetry A = -2xy/(x^2+y^2+z^2), x=W/delta, y=d E0 f/(f^2-delta^2),
            z = d Estray/delta
B: rotational constant, gam: spin-rotation constant, b and c: fluorine
hyperfine constants, D: dipole moment, K: strength of (n x S).I/I,
delta: (E_b-E_a)/h, f: frequency of the field seen by the moving molecule.
All energies are divided by h and held in Hz; electric fields are in V/cm.
The model takes the electron g factor as isotropic. In BaF a g anisotropy of
about -gam/(2B) lowers d by about 15 percent, to 3.36 kHz/(V/cm) for the
parameters below. It also raises the crossing field by about 0.001 T and the
asymmetry without stray field from 0.0101 to about 0.0120.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Rough, rounded BaF parameters; K is an assumed test size.
B_rot, gam, b_hf, c_hf = 6.5e9, 80e6, 60e6, 10e6
dipole_debye, K_pv = 3.2, 1.0
speed, length = 600.0, 0.06
E0, E_stray, delta = 0.2, 0.01, 1000.0
zeeman = abs(const.value("electron g factor")) * const.value(
    "Bohr magneton") / const.h
dip = dipole_debye * (1e-21 / const.c) * 100 / const.h
freq, T = speed / length, length / speed

# Rotor operators. One extra N shell makes products n_i n_j right below it.
N_keep = 3
rotor = [(N, m) for N in range(N_keep + 2) for m in range(-N, N + 1)]
where = {state: i for i, state in enumerate(rotor)}
size = len(rotor)
Nz = np.diag([float(m) for N, m in rotor])
Np = np.zeros((size, size))
nz = np.zeros((size, size))
for (N, m), i in where.items():
    if m < N:
        Np[where[(N, m + 1)], i] = np.sqrt(N * (N + 1) - m * (m + 1))
    if (N + 1, m) in where:
        j = where[(N + 1, m)]
        nz[i, j] = nz[j, i] = np.sqrt(
            ((N + 1)**2 - m**2) / ((2 * N + 1) * (2 * N + 3)))
n_plus = -(Np @ nz - nz @ Np)


def cartesian(plus, z):
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, z]


rot_N, rot_n = cartesian(Np, Nz), cartesian(n_plus, nz)
low = np.array([N <= N_keep for N, m in rotor])
square = sum(op @ op for op in rot_n)[np.ix_(low, low)]
commutator = (rot_n[0] @ rot_n[1] - rot_n[1] @ rot_n[0])[np.ix_(low, low)]
assert np.allclose(square, np.eye(low.sum()), atol=1e-12)
assert np.allclose(commutator, 0, atol=1e-12)

half = cartesian(np.array([[0., 1.], [0., 0.]]), np.diag([0.5, -0.5]))
one2, one_r = np.eye(2), np.eye(size)
Nv = [np.kron(op, np.eye(4)) for op in rot_N]
nv = [np.kron(op, np.eye(4)) for op in rot_n]
Sv = [np.kron(one_r, np.kron(op, one2)) for op in half]
Iv = [np.kron(one_r, np.kron(one2, op)) for op in half]


def dot(u, v):
    return sum(p @ q for p, q in zip(u, v))


cross = [nv[1] @ Sv[2] - nv[2] @ Sv[1],
         nv[2] @ Sv[0] - nv[0] @ Sv[2],
         nv[0] @ Sv[1] - nv[1] @ Sv[0]]
H_free = (B_rot * dot(Nv, Nv) + gam * dot(Nv, Sv) + b_hf * dot(Iv, Sv)
          + c_hf * dot(Iv, nv) @ dot(Sv, nv))
labels = [(N, m, s, i) for N, m in rotor for s in (.5, -.5) for i in (.5, -.5)]
keep = [k for k, (N, m, s, i) in enumerate(labels)
        if N <= N_keep and m + s + i == 1]
basis = [labels[k] for k in keep]


def sector(operator):
    return operator[np.ix_(keep, keep)]


H_free, Sz, n_axis = sector(H_free), sector(Sv[2]), sector(nv[2])
PV, Sn = sector(2 * dot(cross, Iv)), sector(dot(Sv, nv))
label_a, label_b = (0, 0, .5, .5), (1, 1, -.5, .5)


def level(field, label):
    """Energy and state of given parity that is mainly the labelled state."""
    H = H_free + zeeman * field * Sz
    idx = [k for k, q in enumerate(basis) if (q[0] - label[0]) % 2 == 0]
    energy, vectors = np.linalg.eigh(H[np.ix_(idx, idx)])
    row = idx.index(basis.index(label))
    best = np.argmax(abs(vectors[row]))
    state = np.zeros(len(basis), complex)
    state[idx] = vectors[:, best] * np.exp(-1j * np.angle(vectors[row, best]))
    return energy[best], state


def gap(field):
    return level(field, label_b)[0] - level(field, label_a)[0]


# Crossing field: diagonalization against perturbation formulas.
B_cross = brentq(gap, 0.40, 0.52, xtol=1e-16, rtol=1e-15)
X = 2 * B_rot - gam / 2 - b_hf / 2 - 2 * c_hf / 15
second = ((gam - c_hf / 10)**2 / 2 + (b_hf / 2 + c_hf / 5)**2) / (2 * B_rot)
B_simple, B_first = 2 * B_rot / zeeman, X / zeeman
B_second = (X - second) / zeeman
# Third-order terms are a few kHz, far below the second-order shift.
assert abs(B_second - B_cross) * zeeman < 1e4
assert abs(B_first - B_cross) * zeeman > 1e5

# Matrix elements between the two dressed levels.
state_a, state_b = level(B_cross, label_a)[1], level(B_cross, label_b)[1]
d_element = state_b.conj() @ (-dip * n_axis) @ state_a
pv_element = state_b.conj() @ (K_pv * PV) @ state_a
sn_element = state_b.conj() @ Sn @ state_a
d_formula = dip * (gam - 3 * c_hf / 20) / (2 * np.sqrt(6) * B_rot)
W_formula = -K_pv / np.sqrt(6)
assert abs(d_element / d_formula - 1) < 1e-3
assert abs(pv_element / (1j * W_formula) - 1) < 1e-2  # order b/B left out
assert abs(pv_element.real) < 1e-9 and abs(sn_element.imag) < 1e-9
assert abs(sn_element.real) > 0.1
d_num, W_num = d_element.real, pv_element.imag

# A constant electric field must open an avoided crossing of size 2 d E.
energies, vectors = np.linalg.eigh(
    H_free + zeeman * B_cross * Sz - dip * E0 * n_axis)
weight = abs(state_a.conj() @ vectors)**2 + abs(state_b.conj() @ vectors)**2
pair = np.sort(energies[np.argsort(weight)[-2:]])
split = pair[1] - pair[0]
assert abs(split / (2 * d_formula * E0) - 1) < 2e-3


def transfer(H0, H_field, start, end, amplitude, stray, steps=400):
    """Transfer probability over one sine period, by exact short steps."""
    psi, dt = start.astype(complex), T / steps
    for k in range(steps):
        E = amplitude * np.sin(2 * np.pi * (k + 0.5) / steps) + stray
        w, v = np.linalg.eigh(H0 + E * H_field)
        psi = v @ (np.exp(-2j * np.pi * w * dt) * (v.conj().T @ psi))
    return abs(end.conj() @ psi)**2


def asymmetry(p, m):
    return (p - m) / (p + m)


def molecule(detuning, K, stray):
    field = B_cross - detuning / zeeman
    assert abs(gap(field) - detuning) < 0.1
    a, b = level(field, label_a)[1], level(field, label_b)[1]
    H0 = H_free + zeeman * field * Sz + K * PV
    return [transfer(H0, -dip * n_axis, a, b, s * E0, stray) for s in (1, -1)]


def two_level(W, amplitude, stray):
    H0 = np.array([[0, -1j * W], [1j * W, delta]])
    Hf = d_num * np.array([[0, 1], [1, 0]])
    a, b = np.array([1, 0]), np.array([0, 1])
    return asymmetry(*[transfer(H0, Hf, a, b, s * amplitude, stray)
                       for s in (1, -1)])


def predicted(det, W, d, amplitude, stray):
    x, y = W / det, d * amplitude * freq / (freq**2 - det**2)
    return -2 * x * y / (x**2 + y**2 + (d * stray / det)**2)


x = W_formula / delta
y = d_formula * E0 * freq / (freq**2 - delta**2)
z = d_formula * E_stray / delta
A_formula = predicted(delta, W_formula, d_formula, E0, 0)
A_stray_formula = predicted(delta, W_formula, d_formula, E0, E_stray)
S_formula = [4 * np.sin(np.pi * delta * T)**2 * (s * y - x)**2 for s in (1, -1)]
S_num = molecule(delta, K_pv, 0)
A_num = asymmetry(*S_num)
A_flip = asymmetry(*molecule(-delta, K_pv, 0))
A_stray = asymmetry(*molecule(delta, K_pv, E_stray))
A_null = asymmetry(*molecule(delta, 0, E_stray))
# First-order formulas leave out relative terms of order y^2 = 0.6 percent.
assert abs(A_num / A_formula - 1) < 0.02
assert abs(A_flip / -A_formula - 1) < 0.02
assert abs(A_stray / A_stray_formula - 1) < 0.03
assert all(abs(p / q - 1) < 0.04 for p, q in zip(S_num, S_formula))
assert abs(A_null) < 2e-5  # rounding of GHz energies limits this null

# The error of the weak-field formula must fall as the field squared.
errors = [two_level(W_num, e, 0) / predicted(delta, W_num, d_num, e, 0) - 1
          for e in (E0, E0 / 2)]
assert 3.5 < errors[0] / errors[1] < 4.5
# Without W the two-level asymmetry vanishes even far from weak field.
E_strong = 5.0
null_strong = two_level(0, E_strong, 0.3)
with_W_strong = two_level(50.0, E_strong, 0.3)
assert abs(null_strong) < 1e-9 and abs(with_W_strong) > 1e-4

print(f"rotational constant B/h: {B_rot/1e9:.1f} GHz")
print(f"spin-rotation constant: {gam/1e6:.0f} MHz")
print(f"hyperfine constant b: {b_hf/1e6:.0f} MHz")
print(f"hyperfine constant c: {c_hf/1e6:.0f} MHz")
print(f"dipole moment: {dipole_debye:.1f} debye")
print(f"dipole moment over h: {dip/1e3:.1f} kHz/(V/cm)")
print(f"assumed PV strength K: {K_pv:.1f} Hz")
print(f"Zeeman factor g muB/h: {zeeman/1e9:.4f} GHz/T")
print(f"crossing, 2B only: {B_simple:.6f} T")
print(f"X with first-order terms: {X/1e9:.6f} GHz")
print(f"crossing, first order: {B_first:.6f} T")
print(f"second-order lowering: {second/1e6:.4f} MHz")
print(f"crossing, second order: {B_second:.7f} T")
print(f"crossing, diagonalization: {B_cross:.7f} T")
print(f"crossing, diagonalization: {B_cross*1e4:.2f} gauss")
print(f"Stark element d/2pi, formula: {d_formula:.1f} Hz/(V/cm)")
print(f"Stark element d/2pi, diagonalization: {d_num:.1f} Hz/(V/cm)")
print(f"PV element W/2pi, formula: {W_formula:.5f} Hz")
print(f"PV element W/2pi, diagonalization: {W_num:.5f} Hz")
print(f"S.n element, real part: {sn_element.real:.5f} (no unit)")
print(f"avoided gap in constant field E0: {split:.2f} Hz")
print(f"beam speed: {speed:.0f} m/s")
print(f"field period length: {length*100:.1f} cm")
print(f"transit time: {T*1e6:.1f} microseconds")
print(f"field frequency omega/2pi: {freq/1e3:.1f} kHz")
print(f"field amplitude E0: {E0:.2f} V/cm")
print(f"detuning Delta/2pi: {delta/1e3:.1f} kHz")
print(f"magnetic offset below crossing: {delta/zeeman*1e9:.2f} nT")
print(f"x = W/Delta: {x:.4e} (no unit)")
print(f"y, Stark amplitude: {y:.5f} (no unit)")
print(f"transfer S(+E0), formula: {S_formula[0]:.4e} (no unit)")
print(f"transfer S(-E0), formula: {S_formula[1]:.4e} (no unit)")
print(f"transfer S(+E0), propagation: {S_num[0]:.4e} (no unit)")
print(f"transfer S(-E0), propagation: {S_num[1]:.4e} (no unit)")
print(f"asymmetry, formula: {A_formula:.5f} (no unit)")
print(f"asymmetry, propagation: {A_num:.5f} (no unit)")
print(f"asymmetry, propagation: {A_num*100:.3f} percent")
print(f"asymmetry at -Delta, propagation: {A_flip:.5f} (no unit)")
print(f"stray field: {E_stray:.2f} V/cm")
print(f"z_s, stray amplitude: {z:.5f} (no unit)")
print(f"asymmetry with stray, formula: {A_stray_formula:.5f} (no unit)")
print(f"asymmetry with stray, propagation: {A_stray:.5f} (no unit)")
print(f"asymmetry with stray and K=0: {A_null:.1e} (no unit)")
print(f"formula error at E0, two-level: {errors[0]*100:.3f} percent")
print(f"formula error at E0/2, two-level: {errors[1]*100:.3f} percent")
print(f"strong test field: {E_strong:.1f} V/cm")
print(f"strong-field asymmetry, W=0: {null_strong:.1e} (no unit)")
print("checks complete")
```

Output:

```
rotational constant B/h: 6.5 GHz
spin-rotation constant: 80 MHz
hyperfine constant b: 60 MHz
hyperfine constant c: 10 MHz
dipole moment: 3.2 debye
dipole moment over h: 1610.9 kHz/(V/cm)
assumed PV strength K: 1.0 Hz
Zeeman factor g muB/h: 28.0250 GHz/T
crossing, 2B only: 0.463872 T
X with first-order terms: 12.928667 GHz
crossing, first order: 0.461327 T
second-order lowering: 0.3188 MHz
crossing, second order: 0.4613156 T
crossing, diagonalization: 0.4613156 T
crossing, diagonalization: 4613.16 gauss
Stark element d/2pi, formula: 3971.2 Hz/(V/cm)
Stark element d/2pi, diagonalization: 3971.0 Hz/(V/cm)
PV element W/2pi, formula: -0.40825 Hz
PV element W/2pi, diagonalization: -0.40929 Hz
S.n element, real part: -0.40950 (no unit)
avoided gap in constant field E0: 1588.41 Hz
beam speed: 600 m/s
field period length: 6.0 cm
transit time: 100.0 microseconds
field frequency omega/2pi: 10.0 kHz
field amplitude E0: 0.20 V/cm
detuning Delta/2pi: 1.0 kHz
magnetic offset below crossing: 35.68 nT
x = W/Delta: -4.0825e-04 (no unit)
y, Stark amplitude: 0.08023 (no unit)
transfer S(+E0), formula: 2.4835e-03 (no unit)
transfer S(-E0), formula: 2.4335e-03 (no unit)
transfer S(+E0), propagation: 2.4357e-03 (no unit)
transfer S(-E0), propagation: 2.3870e-03 (no unit)
asymmetry, formula: 0.01018 (no unit)
asymmetry, propagation: 0.01011 (no unit)
asymmetry, propagation: 1.011 percent
asymmetry at -Delta, propagation: -0.01013 (no unit)
stray field: 0.01 V/cm
z_s, stray amplitude: 0.03971 (no unit)
asymmetry with stray, formula: 0.00817 (no unit)
asymmetry with stray, propagation: 0.00809 (no unit)
asymmetry with stray and K=0: -5.6e-10 (no unit)
formula error at E0, two-level: -0.853 percent
formula error at E0/2, two-level: -0.214 percent
strong test field: 5.0 V/cm
strong-field asymmetry, W=0: -3.6e-15 (no unit)
checks complete
```
